# Curvature-enhanced spin-orbit splitting of nanotube band edges: a program that tests the result

```python
# RESULT UNDER TEST: pi-band edges of a curved honeycomb tube with atomic
# spin-orbit coupling lam * L.S, in one valley, for axial spin s = +1 or -1:
#     E = s*A +/- | hv*kappa + s*B |
#     A = lam*a*|Vpi|*cos(3 theta) / (d*(Vsig+|Vpi|))        (Zeeman-like)
#     B = -lam*a*eps*(Vsig-|Vpi|) / (6*d*Vsp^2)              (orbital-like)
# a: bond length, d = 2R: diameter, theta: chiral angle (0 = zigzag),
# eps: depth of the s level below the p level (p level = energy zero),
# Vsp, Vsig, Vpi: two-centre hoppings, hv = 1.5*|Vpi|*a,
# kappa: distance of the quantized line from the Dirac point, including the
# curvature shift a*(Vsig-|Vpi|)*cos(3 theta)/(d^2*(Vsig+|Vpi|)).
# Energies in eV and lengths in nm inside the program.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy import constants as const

BOND = 0.142
EPS_S = -7.0
HOP = (-4.0, 5.0, 6.0, -2.5)          # ss, sp, pp-sigma, pp-pi
OVERLAP = (0.2, -0.15, -0.15, 0.1)    # same order, dimensionless
LAM = 0.010
VSP, VSIG, VPI = HOP[1], HOP[2], HOP[3]
HV = 1.5 * abs(VPI) * BOND

PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def orbital_momentum():
    """L matrices in the basis s, p1, p2, p3 (right-handed axes)."""
    mats = []
    for c in range(3):
        m = np.zeros((4, 4), complex)
        i, j = (c + 1) % 3, (c + 2) % 3
        m[1 + i, 1 + j] = -1j
        m[1 + j, 1 + i] = 1j
        mats.append(m)
    return mats


ATOMIC_LS = sum(np.kron(L, S) / 2 for L, S in zip(orbital_momentum(), PAULI))


def two_centre(unit, frame_i, frame_j, values):
    """4x4 block for orbitals along the rows of two frames."""
    v_ss, v_sp, v_sig, v_pi = values
    ui, uj = frame_i @ unit, frame_j @ unit
    block = np.zeros((4, 4))
    block[0, 0] = v_ss
    block[0, 1:] = v_sp * uj
    block[1:, 0] = -v_sp * ui
    block[1:, 1:] = v_pi * frame_i @ frame_j.T + (v_sig - v_pi) * np.outer(ui, uj)
    return block


def make_tube(n, m):
    size = np.sqrt(n * n + n * m + m * m)
    radius = np.sqrt(3) * BOND * size / (2 * np.pi)
    theta = np.arctan2(np.sqrt(3) * m, 2 * n + m)
    angles = np.pi / 2 - theta + 2 * np.pi * np.arange(3) / 3
    bonds = BOND * np.column_stack([np.cos(angles), np.sin(angles)])
    k_size = 4 * np.pi / (3 * np.sqrt(3) * BOND)
    dirac = k_size * np.array([-np.cos(theta), np.sin(theta)])
    line = int(np.rint(dirac[0] * radius))
    return dict(R=radius, theta=theta, bonds=bonds, K=dirac, line=line)


def helical_matrix(tube, kx, kz, values, onsite, power=0.0):
    """16x16 matrix (sublattice, orbital, spin) in frames that follow the wall."""
    R = tube["R"]
    ab = np.zeros((8, 8), complex)
    for x, z in tube["bonds"]:
        turn = x / R
        vec = np.array([-2 * R * np.sin(turn / 2) ** 2, R * np.sin(turn), z])
        length = np.linalg.norm(vec)
        c, s = np.cos(turn), np.sin(turn)
        frame = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1.0]])
        block = two_centre(vec / length, np.eye(3), frame, values)
        block = block * (BOND / length) ** power
        spin = np.diag([np.exp(-0.5j * turn), np.exp(0.5j * turn)])
        ab += np.exp(1j * (kx * x + kz * z)) * np.kron(block, spin)
    return np.block([[onsite, ab], [ab.conj().T, onsite]])


def onsite_matrix(lam):
    return np.kron(np.diag([EPS_S, 0, 0, 0]), np.eye(2)) + lam * ATOMIC_LS


def band_edge(tube, band, s, lam=LAM, overlap=False, power=0.0):
    """Edge of the band (+1 conduction, -1 valence) with spin s near K."""
    R = tube["R"]
    kx = (tube["line"] + 0.5 * s) / R
    first = 0 if s > 0 else 1
    pair = (8, 9) if band > 0 else (6, 7)

    def signed_energy(q):
        kz = tube["K"][1] + q
        h = helical_matrix(tube, kx, kz, HOP, onsite_matrix(lam), power)
        if overlap:
            metric = helical_matrix(tube, kx, kz, OVERLAP, np.eye(8))
            e, v = eigh(h, metric)
        else:
            e, v = np.linalg.eigh(h)
        weight = [np.sum(abs(v[first::2, p]) ** 2) / np.sum(abs(v[:, p]) ** 2)
                  for p in pair]
        return band * e[pair[int(np.argmax(weight))]]

    found = minimize_scalar(signed_energy, bounds=(-0.6 / R, 0.6 / R),
                            method="bounded", options={"xatol": 1e-9})
    return band * found.fun


def full_result(tube, **kw):
    """Signed splittings E(s=+1)-E(s=-1) of both edges, and the mean gap."""
    cu, cd = band_edge(tube, 1, 1, **kw), band_edge(tube, 1, -1, **kw)
    vu, vd = band_edge(tube, -1, 1, **kw), band_edge(tube, -1, -1, **kw)
    return cu - cd, vu - vd, (cu + cd - vu - vd) / 2


def formula(tube, lam=LAM):
    d, c3 = 2 * tube["R"], np.cos(3 * tube["theta"])
    A = lam * BOND * abs(VPI) * c3 / (d * (VSIG + abs(VPI)))
    B = -lam * BOND * abs(EPS_S) * (VSIG - abs(VPI)) / (6 * d * VSP ** 2)
    shift = BOND * (VSIG - abs(VPI)) * c3 / (d ** 2 * (VSIG + abs(VPI)))
    kappa = tube["line"] / tube["R"] - tube["K"][0] + shift
    up, down = abs(HV * kappa + B), abs(HV * kappa - B)
    return dict(A=A, B=B, shift=shift, kappa=kappa, De=2 * A + up - down,
                Dh=2 * A - up + down, gap=up + down)


def explicit_zigzag_levels(n):
    """All levels at zero axial wave number, from atoms in Cartesian axes."""
    width, period = np.sqrt(3) * BOND, 3 * BOND
    a_sites = [((i + 0.5 * r) * width, 1.5 * BOND * r)
               for i in range(n) for r in (0, 1)]
    sites = np.array(a_sites + [(x, z + BOND) for x, z in a_sites])
    girth, half = n * width, len(a_sites)
    R = girth / (2 * np.pi)
    h = np.zeros((8 * n, 8 * n, 2, 2), complex)
    h = np.zeros((16 * n, 16 * n), complex)
    bonds_found = 0
    for i in range(half):
        for j in range(half, 2 * half):
            dx, dz = sites[j] - sites[i]
            dx -= girth * np.rint(dx / girth)
            dz -= period * np.rint(dz / period)
            if abs(np.hypot(dx, dz) - BOND) > 1e-6:
                continue
            bonds_found += 1
            p, q = sites[i, 0] / R, sites[j, 0] / R
            vec = np.array([R * (np.cos(q) - np.cos(p)),
                            R * (np.sin(q) - np.sin(p)), dz])
            block = two_centre(vec / np.linalg.norm(vec), np.eye(3), np.eye(3), HOP)
            h[4 * i:4 * i + 4, 4 * j:4 * j + 4] = block
            h[4 * j:4 * j + 4, 4 * i:4 * i + 4] = block.T
    assert bonds_found == 3 * half
    full = np.kron(h, np.eye(2)) + np.kron(np.eye(2 * half), onsite_matrix(LAM))
    return np.linalg.eigvalsh(full)


# Explicit atoms against the helical reduction: two doublets at each edge.
levels = explicit_zigzag_levels(16)
mid = len(levels) // 2
zig = make_tube(16, 0)
for band, four in ((1, levels[mid:mid + 4]), (-1, levels[mid - 4:mid])):
    pair = [band_edge(zig, band, s) for s in (1, -1)]
    assert np.allclose(np.sort(pair * 2), four, atol=1e-8)
cell_split_e = levels[mid + 2] - levels[mid]
cell_split_h = levels[mid - 1] - levels[mid - 3]

# Numerical elimination of sigma orbitals at K: amplitudes and phases.
wide = make_tube(54, 15)
reduced = []
for s in (1, -1):
    h = helical_matrix(wide, wide["K"][0] + 0.5 * s / wide["R"], wide["K"][1],
                       HOP, onsite_matrix(LAM))
    first = 0 if s > 0 else 1
    h = h[first::2, first::2]
    pi_set, sig_set = [1, 5], [0, 2, 3, 4, 6, 7]
    reduced.append(h[np.ix_(pi_set, pi_set)] - h[np.ix_(pi_set, sig_set)]
                   @ np.linalg.solve(h[np.ix_(sig_set, sig_set)],
                                     h[np.ix_(sig_set, pi_set)]))
odd, even = (reduced[0] - reduced[1]) / 2, (reduced[0] + reduced[1]) / 2
f = formula(wide)
bond_phase = np.exp(-1j * (np.pi / 2 - wide["theta"]))
unit_k = 1.5j * VPI * BOND * bond_phase
shift_vector = f["shift"] / np.cos(3 * wide["theta"]) * np.exp(3j * wide["theta"])
assert abs(odd[0, 0] - f["A"]) < 0.02 * abs(f["A"])
assert abs(odd[1, 1] - f["A"]) < 0.02 * abs(f["A"])
assert abs(odd[0, 1] - unit_k * f["B"] / HV) < 0.02 * abs(f["B"])
assert abs(even[0, 1] - unit_k * shift_vector) < 0.02 * abs(unit_k * shift_vector)

# Narrow-gap tubes of several chiral angles, full diagonalization.
worst = 0.0
for n, m in ((60, 0), (54, 15), (48, 24), (42, 33)):
    t = make_tube(n, m)
    f, (de, dh, gap) = formula(t), full_result(t)
    scale = 2 * abs(f["B"])
    worst = max(worst, abs(de - f["De"]) / scale, abs(dh - f["Dh"]) / scale)
    assert abs(gap - f["gap"]) < 0.03 * f["gap"]
assert worst < 0.03

# Armchair tube: no spin splitting, gap opened by the orbital-like term.
arm = make_tube(40, 40)
arm_e, arm_h, arm_gap = full_result(arm)
arm_B = abs(formula(arm)["B"])
assert max(abs(arm_e), abs(arm_h)) < 0.01 * arm_B
assert abs(arm_gap - 2 * arm_B) < 0.03 * 2 * arm_B

# Semiconducting tubes: signs for both families, and error falling with size.
small_lam, errors = LAM / 10, {}
for n in (100, 101, 301, 302):
    t = make_tube(n, 0)
    f, (de, dh, gap) = formula(t, small_lam), full_result(t, lam=small_lam)
    errors[n] = (abs(de - f["De"]) + abs(dh - f["Dh"])) / (abs(f["De"]) + abs(f["Dh"]))
assert errors[301] < 0.05 and errors[302] < 0.05
assert errors[301] < 0.6 * errors[100] and errors[302] < 0.6 * errors[101]

# Orbital overlap leaves the leading splittings unchanged.
f, (de, dh, gap) = formula(wide), full_result(wide, overlap=True)
overlap_dev = max(abs(de - f["De"]), abs(dh - f["Dh"])) / (2 * abs(f["B"]))
assert overlap_dev < 0.05

# Worked example.
tube = make_tube(15, 3)
f = formula(tube)
de, dh, gap = full_result(tube)
oe, oh, ogap = full_result(tube, overlap=True)
se, sh, sgap = full_result(tube, power=2.0)
ne, nh, _ = full_result(tube, lam=-LAM)
assert abs(abs(de) - abs(dh)) > 0.1 * abs(dh)
flat = dict(tube, R=1e9)
flat_levels = np.linalg.eigvalsh(helical_matrix(
    flat, flat["K"][0], flat["K"][1], HOP, onsite_matrix(LAM)))
hbar_ev = const.hbar / const.e
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]
k_b = const.k / const.e
field_orb = 2 * hbar_ev * abs(f["B"]) / HV * 1e9 / (tube["R"] * 1e-9)
segment, permittivity = 400.0, 4.0
charging = const.e / (4 * np.pi * const.epsilon_0 * permittivity * segment * 1e-9)

print(f"bond length a = {BOND:.3f} nm; lambda = {LAM*1e3:.1f} meV")
print(f"s level relative to p level = {EPS_S:.1f} eV")
print("hoppings ss, sp, pp-sigma, pp-pi =", *HOP, "eV")
print(f"sigma block couplings at K: s-p {3*VSP/np.sqrt(2):.3f} eV, "
      f"p-p {1.5*(VSIG-VPI):.3f} eV")
print(f"hv = {HV:.4f} eV nm")
print(f"(15,3) tube: d = {2*tube['R']:.4f} nm, R = {tube['R']:.4f} nm")
print(f"chiral angle = {np.degrees(tube['theta']):.3f} deg, "
      f"cos(3 theta) = {np.cos(3*tube['theta']):.4f}")
print(f"Zeeman-like A = {f['A']*1e3:.4f} meV")
print(f"orbital-like B = {f['B']*1e3:.4f} meV")
print(f"curvature shift kappa = {f['shift']:.5f} 1/nm")
print(f"gap: formula {f['gap']*1e3:.3f} meV, full {gap*1e3:.3f} meV")
print(f"electron splitting: formula {f['De']*1e3:.4f} meV, full {de*1e3:.4f} meV")
print(f"hole splitting: formula {f['Dh']*1e3:.4f} meV, full {dh*1e3:.4f} meV")
print(f"axial field equivalent to B (flux) = {field_orb:.3f} T")
print(f"axial field equivalent to A (spin, g=2) = {f['A']/mu_b:.3f} T")
for n, m in ((16, 3), (14, 3)):
    t = make_tube(n, m)
    g, (e1, h1, gap1) = formula(t), full_result(t)
    print(f"({n},{m}): d = {2*t['R']:.4f} nm, kappa = {g['kappa']:.4f} 1/nm, "
          f"full gap = {gap1*1e3:.1f} meV")
    print(f"  electron: formula {g['De']*1e3:.4f}, full {e1*1e3:.4f} meV")
    print(f"  hole: formula {g['Dh']*1e3:.4f}, full {h1*1e3:.4f} meV")
print(f"(16,0) explicit cell: electron {cell_split_e*1e3:.4f} meV, "
      f"hole {cell_split_h*1e3:.4f} meV (magnitudes)")
print(f"(40,40) armchair: full gap {arm_gap*1e3:.5f} meV, "
      f"2|B| = {2*arm_B*1e3:.5f} meV")
print(f"worst deviation, wide narrow-gap tubes = {100*worst:.3f} % of 2|B|")
print("relative error, semiconducting (n,0), lambda/10:")
print("  " + ", ".join(f"n={n}: {100*e:.3f} %" for n, e in errors.items()))
print("Neglected effects for the (15,3) example:")
print("overlaps ss, sp, pp-sigma, pp-pi =", *OVERLAP)
print(f"with overlap: electron {oe*1e3:.4f}, hole {oh*1e3:.4f}, "
      f"gap {ogap*1e3:.3f} meV")
print(f"overlap deviation in wide (54,15) tube = {100*overlap_dev:.3f} % of 2|B|")
print(f"hopping ~ length^-2: electron {se*1e3:.4f}, hole {sh*1e3:.4f}, "
      f"gap {sgap*1e3:.3f} meV")
print(f"part even in lambda: electron {(de+ne)/2*1e6:.4f} ueV, "
      f"hole {(dh+nh)/2*1e6:.4f} ueV")
print(f"flat-sheet spin-orbit gap = {(flat_levels[8]-flat_levels[7])*1e6:.3f} ueV")
print(f"temperature with kT = splitting: electron {abs(de)/k_b:.2f} K, "
      f"hole {abs(dh)/k_b:.2f} K")
print(f"kT at 300 K = {k_b*300*1e3:.2f} meV")
print(f"Coulomb energy at {segment:.0f} nm distance (charging energy is larger), permittivity "
      f"{permittivity:.0f}: {charging*1e3:.3f} meV")
print("every check passed")
```

It prints:

```
bond length a = 0.142 nm; lambda = 10.0 meV
s level relative to p level = -7.0 eV
hoppings ss, sp, pp-sigma, pp-pi = -4.0 5.0 6.0 -2.5 eV
sigma block couplings at K: s-p 10.607 eV, p-p 12.750 eV
hv = 0.5325 eV nm
(15,3) tube: d = 1.3077 nm, R = 0.6538 nm
chiral angle = 8.948 deg, cos(3 theta) = 0.8922
Zeeman-like A = 0.2850 meV
orbital-like B = -0.1774 meV
curvature shift kappa = 0.03051 1/nm
gap: formula 32.491 meV, full 32.172 meV
electron splitting: formula 0.2152 meV, full 0.2161 meV
hole splitting: formula 0.9246 meV, full 0.9190 meV
axial field equivalent to B (flux) = 0.671 T
axial field equivalent to A (spin, g=2) = 4.923 T
(16,3): d = 1.3851 nm, kappa = -0.4538 1/nm, full gap = 467.6 meV
  electron: formula 0.8800, full 0.9753 meV
  hole: formula 0.2102, full 0.2470 meV
(14,3): d = 1.2304 nm, kappa = 0.5758 1/nm, full gap = 613.6 meV
  electron: formula 0.2193, full 0.1642 meV
  hole: formula 0.9734, full 0.8408 meV
(16,0) explicit cell: electron 1.1547 meV, hole 0.3367 meV (magnitudes)
(40,40) armchair: full gap 0.08549 meV, 2|B| = 0.08552 meV
worst deviation, wide narrow-gap tubes = 0.146 % of 2|B|
relative error, semiconducting (n,0), lambda/10:
  n=100: 2.069 %, n=101: 2.084 %, n=301: 0.696 %, n=302: 0.689 %
Neglected effects for the (15,3) example:
overlaps ss, sp, pp-sigma, pp-pi = 0.2 -0.15 -0.15 0.1
with overlap: electron 0.2164, hole 0.9192, gap 32.174 meV
overlap deviation in wide (54,15) tube = 0.122 % of 2|B|
hopping ~ length^-2: electron 0.2171, hole 0.9186, gap 22.313 meV
part even in lambda: electron 0.4495 ueV, hole 0.1241 ueV
flat-sheet spin-orbit gap = 3.113 ueV
temperature with kT = splitting: electron 2.51 K, hole 10.67 K
kT at 300 K = 25.85 meV
Coulomb energy at 400 nm distance (charging energy is larger), permittivity 4: 0.900 meV
every check passed
```
